# The Stability Bound on the Linear Magnetoelectric Coefficient, part 2

How large can the linear magnetoelectric coefficient $\alpha_{ij}$ of a stable insulator be? The fields $\mathbf E$ and $\mathbf H$ are static internal fields, the response is reversible, and units are SI unless scaled units are stated. The fluxes $\mathbf D$ and $\mathbf B$ are changes from their zero-field values:

$$x=\begin{pmatrix}\mathbf E\\ \mathbf H\end{pmatrix},\qquad
y=\begin{pmatrix}\mathbf D\\ \mathbf B\end{pmatrix},\qquad
y=Mx,\qquad
M=\begin{pmatrix}\varepsilon&\alpha\\ \alpha^{T}&\mu\end{pmatrix}.\tag{3}$$

The permittivity $\varepsilon$ (at constant $\mathbf H$) and permeability $\mu$ (at constant $\mathbf E$) include the vacuum parts $\varepsilon_0$ and $\mu_0$, with $\varepsilon_0\mu_0=1/c^2$. Their relative values are $\varepsilon_r$ and $\mu_r$, and $\chi_e=\varepsilon_r-1$. All coefficients refer to one temperature $T$ and one mechanical condition. In the film estimates below, $M$ instead denotes magnetization.

The same $\alpha_{ij}$ describes both cross effects:

$$\frac{\partial D_i}{\partial H_j}=\frac{\partial B_j}{\partial E_i}=\alpha_{ij}.\tag{7}$$

The free energy density $F$, equal to $F_0$ at zero field, obeys

$$F-F_0=\tfrac12x^TMx .\tag{13}$$

Stability while the sources hold $\mathbf E$ and $\mathbf H$ makes the matrix $M$ positive definite. Hence, for each pair of axes,

$$\boxed{\;\alpha_{ij}^2<\varepsilon_{ii}\,\mu_{jj}\;}\tag{18}$$

At constant $B_j$, with the other components of $\mathbf H$ fixed, the permittivity is $\varepsilon^B_{ii}$:

$$D_i=\varepsilon^{B}_{ii}E,\qquad
\varepsilon^{B}_{ii}=\varepsilon_{ii}-\frac{\alpha_{ij}^2}{\mu_{jj}} .\tag{19}$$

An earlier model with one electric and one magnetic component had stiffnesses $a$, $b$ and $g$:

$$K=\begin{pmatrix}a&-g\\-g&b\end{pmatrix},\qquad
M=K^{-1}=\frac1{ab-g^2}\begin{pmatrix}b&g\\g&a\end{pmatrix}.\tag{20}$$

The closing table also lists three earlier checks:

- **Random tensors:** 4000 symmetric matrices $M=1+0.45\,(N+N^T)/2$, where $N$ has independent normal entries of unit variance, were tested for stability and against the nine pair bounds (18).
- **All $\alpha_{ij}=0.5$:** with $\varepsilon=\mu=1$ in scaled units, the energy is taken at $\mathbf E=(1,1,1)$, $\mathbf H=-(1,1,1)$. The singular value is the largest one of $\varepsilon^{-1/2}\alpha\,\mu^{-1/2}$, which must be below 1 for stability.
- **Least stored energy:** $\tfrac12x^TMx$ for one pair of axes is minimized over $H$ at $\sqrt{\varepsilon_0}E=1$, with $\varepsilon_r=12$, $\mu_r=1.001$ and $\alpha$ a given fraction of its limit.

### When the vacuum parts may be removed

The product $\varepsilon_{ii}\mu_{jj}$ contains the vacuum response. In many insulators $\mu_{jj}$ is close to $\mu_0$, so a bound containing the magnetic susceptibility $\chi_m=\mu_r-1$ would be much stronger. It requires an additional assumption: that the fields enter the energy of the matter linearly, through dipoles and moments.

Let the matter in a volume $V$ have the Hamiltonian $\mathcal H(x)=\mathcal H_0-\sum_ax_aO_a$. The operators $O_a$ are the components of the electric dipole and of $\mu_0$ times the magnetic moment. For a density matrix $\rho$ with eigenstates $|n\rangle$ and probabilities $p_n$, put $h_n=\langle n|\mathcal H|n\rangle$. The average of a logarithm does not exceed the logarithm of the average, so

$$\sum_np_n\ln\frac{e^{-h_n/kT}}{p_n}\le\ln\sum_ne^{-h_n/kT}\le\ln\mathrm{Tr}\,e^{-\mathcal H/kT}.\tag{27}$$

The second step uses the convexity of the exponential, which gives $e^{-h_n/kT}\le\langle n|e^{-\mathcal H/kT}|n\rangle$. Multiplication by $-kT$ shows that

$$\mathrm{Tr}\,\rho\mathcal H(x)+kT\,\mathrm{Tr}\,\rho\ln\rho\ \ge\ -kT\ln\mathrm{Tr}\,e^{-\mathcal H(x)/kT}.\tag{28}$$

Equality holds for the thermal density matrix. The matter potential on the right is therefore the minimum over $\rho$ of the expression on the left, which is linear in $x$ for each fixed $\rho$. A minimum of linear functions is concave. The second derivatives of the matter potential with respect to the fields thus form a matrix without positive eigenvalues. With the opposite sign, and divided by $V$, this matrix is the matter part of $M$. For one pair of axes the matter part has a non-negative determinant:

$$\alpha_{ij}^2\le(\varepsilon_{ii}-\varepsilon_0)(\mu_{jj}-\mu_0)=\varepsilon_0\mu_0\,\chi_{e,ii}\,\chi_{m,jj}.\tag{29}$$

If $\mathcal H_0$ is symmetric under time reversal, a trace over all states averages over both antiferromagnetic domains and gives $\alpha=0$. For a single domain, $\rho$ is restricted to the states of that domain, or the order is built into $\mathcal H_0$ as in the cell below. A minimum over the restricted set is still a minimum of linear functions, so (29) holds with the coefficients of that domain.

A diamagnetic energy is quadratic in the magnetic field and falls outside this argument. Stability by itself does not yield (29), as a small model shows.

### A four-state cell

Take one cell per unit volume in scaled units with $\varepsilon_0=\mu_0=1$, and let

$$\mathcal H=-\Delta\tau_x-g\,\tau_z\sigma_z-p_0E\,\tau_z-m_0H\,\sigma_z+\tfrac12dH^2 .\tag{30}$$

The Pauli matrices $\tau$ describe an electric two-level system and $\sigma_z$ describes a spin. The coupling $g$ here is an energy of the cell, not the stiffness in (20). The last term is a phenomenological diamagnetic energy.

At $E=0$ both spin states have the level energies $\pm\omega$ with $\omega=\sqrt{\Delta^2+g^2}$. For $\sigma_z=\pm1$ the thermal average of $\tau_z$ is $\pm(g/\omega)\tanh(\omega/kT)$. A weak field $H$ gives the spin the mean value $m_0H/kT$. Multiplying the two factors by $p_0$ gives

$$\alpha=\frac{p_0m_0}{kT}\,\frac g\omega\tanh\frac{\omega}{kT},\qquad
\chi_m=\frac{m_0^2}{kT}-d .\tag{31}$$

The coefficient changes sign with $g$, which represents the magnetoelectric order.

For $\Delta=kT=1$, $g=m_0=0.5$, $p_0=0.8$ and $d=0.35$, equation (31) gives $\alpha=0.14434$ and $\chi_m=0.25-0.35=-0.10$. Thermal averages computed from the eigenstates give $\alpha=0.14434$ both from $D(H)$ and from $B(E)$, as (7) requires. They also give $\varepsilon=1.4975$ and $\mu=0.9000$. The stability bound holds, since $\alpha^2=0.0208$ is less than $\varepsilon\mu=1.348$. The tighter bound fails, since $\chi_e\chi_m=-0.0498$. With $d=0$ the coupling is linear, $\chi_e\chi_m=0.1244$, and (29) holds.

The cell also illustrates that the reversible work at constant temperature does not depend on the path between two states. Raising $E$ to 0.05 and then $H$ to 0.05 requires the work 0.0033565, and the reverse order requires the same. The quadratic form (13) gives 0.0033577. The relative difference of 0.04% is due to the finite fields. Reversing $E$, $H$, $\tau_z$ and $\sigma_z$ together leaves (30) unchanged, so cubic terms are absent and the first correction is of fourth order.

### A film under a gate voltage

Consider a film in the regime of insulating antiferromagnetic oxides proposed for voltage-controlled memory. Rough round values are $\varepsilon_r=12$, $\mu_r=1.001$ and $\alpha=4$ ps/m, all along the film normal. The thickness is 200 nm, the bias 2 V and the temperature 290 K.

The field is $E=2\ \mathrm V/200\ \mathrm{nm}=0.10$ MV/cm. The ceiling on the coefficient is

$$\alpha_{\max}=\frac{\sqrt{\varepsilon_r\mu_r}}c=\frac{3.466}{c}=1.16\times10^{4}\ \mathrm{ps/m}.\tag{32}$$

The assumed coefficient is $3.5\times10^{-4}$ of this ceiling. In dimensionless form $c\alpha=1.2\times10^{-3}$, against a ceiling of 3.47.

With a magnetic circuit that keeps $H=0$, the induced flux density is $\alpha E=40\ \mu\mathrm T$. Stability alone would permit anything below $\alpha_{\max}E=116$ mT. The latter figure is a limit and not an estimate of what a better material would achieve.

If the fields couple linearly to the matter, (29) gives the stronger ceiling

$$\frac{\sqrt{\chi_e\chi_m}}c=\frac{\sqrt{11\times0.001}}c=350\ \mathrm{ps/m}.\tag{33}$$

The assumed coefficient is then about 1% of the ceiling. If $\chi_m$ contains a diamagnetic part, that part must first be removed. The remaining positive susceptibility is larger than the net one, and the ceiling rises accordingly. For orbital moments this split depends on the origin chosen for the vector potential, although the net susceptibility does not. Each choice gives a valid ceiling, and the ceiling is not unique.

The magnetic boundary condition hardly changes the magnetization here, although it decides the flux density inside the film. At $H=0$ the magnetization is $M=\alpha E/\mu_0=31.83$ A/m. In a laterally extended open film without an applied magnetic field, the normal component of $\mathbf B$ is continuous and vanishes outside, so $B=0$ inside. Then $H=-\alpha E/\mu$, and

$$M=\frac B{\mu_0}-H=\frac{\alpha E}{\mu}=31.80\ \mathrm{A/m}.\tag{34}$$

The difference of 0.1% reflects $\mu_r-1=0.001$. By (19), the relative drop of the permittivity from $H=0$ to $B=0$ is $\alpha^2/(\varepsilon\mu)=1.2\times10^{-7}$. A capacitance measurement would have to resolve this change to detect the coupling through the boundary condition.

### What the linear, uniform model leaves out

**Breakdown and tunnelling.** With a rough breakdown field of 1 MV/cm, the film works at one tenth of breakdown. For tunnelling, assume a barrier $\phi=1$ eV and the free-electron mass $m_e$. The field makes the barrier triangular, with length $L=\phi/(eE)=100$ nm. The exponent of the tunnelling probability is

$$2\int_0^L\frac{\sqrt{2m_e(\phi-eEz)}}\hbar\,dz=\frac43\,\frac{L\sqrt{2m_e\phi}}\hbar=683 ,\tag{35}$$

so tunnelling through this triangular barrier is negligible. Thermal emission over the barrier has an exponent of only $\phi/kT=40$ at 290 K and is far more likely than tunnelling from the Fermi level. Neither this emission nor conduction through defects is modelled, and the estimate excludes neither.

**Dielectric nonlinearity.** Let a quartic term in the free energy change the relation between field and polarization to $E=(P/\varepsilon_0\chi_e)(1+P^2/P_0^2)$, with a rough scale $P_0=30\ \mu\mathrm{C/cm^2}$. The linear polarization is $\varepsilon_0\chi_eE=0.097\ \mu\mathrm{C/cm^2}$. To leading order the relative reduction is $(0.097/30)^2$, or about $10^{-5}$.

**Temperature.** Time reversal reverses the antiferromagnetic order together with $\mathbf H$ and $\mathbf B$, but leaves $\mathbf E$ and $\mathbf D$ unchanged. Hence $\alpha$ is odd in the order parameter $\eta$, and to leading order proportional to it. In mean field a spin $S=3/2$ has the projections $s=-S,\dots,S$ with weights $e^{qs/S}$, where $q$ is proportional to $\eta/T$, and $\eta=\langle s\rangle/S$. For small $q$, $\langle s\rangle=q\langle s^2\rangle_0/S$ with $\langle s^2\rangle_0=S(S+1)/3$, so $\eta=q(S+1)/(3S)$. Order first appears at the Néel temperature $T_N$, which fixes

$$q=\frac{3S}{S+1}\,\frac{T_N}T\,\eta .\tag{36}$$

For a rough $T_N=310$ K, the solution is $\eta=0.39$ at 290 K and 0.28 at 300 K. Warming by 10 K thus removes about 29% of the order. If the other factors in $\alpha$ are held fixed, the induced magnetization falls by the same fraction. The figure indicates only the size of the effect. The same mean-field equation with $T_N=307$ K gives 35%. A power law $\eta\propto(T_N-T)^{0.35}$ with $T_N=310$ K gives $1-(10/20)^{0.35}$, about 22%. The other factors in $\alpha$, such as the parallel susceptibility, also change with temperature. The stability bound holds at each temperature with the coefficients of that temperature.

**Thermal noise.** Let the magnetization $M$ of a small cell fluctuate at fixed $H$, with classical moments coupled through the energy $-\mu_0VMH$. Differentiating the Boltzmann average gives $\partial\langle M\rangle/\partial H=\mu_0V\,\mathrm{var}M/kT$, and therefore

$$\mathrm{var}\,M=\frac{kT\chi_m}{\mu_0V}.\tag{37}$$

Here the whole of $\chi_m$ is assigned to the fluctuating moments. For a cell of $100\times100\times200\ \mathrm{nm^3}$ the rms fluctuation is 40 A/m, larger than the signal of 32 A/m. At fixed thickness the fluctuation is inversely proportional to the side, and it falls to 10% of the signal at a side of about 1250 nm. These are instantaneous fluctuations. Averaging over a time longer than their correlation time reduces the noise.

### Comparison with real devices

Chromium oxide, $\mathrm{Cr_2O_3}$, is an insulating antiferromagnet with a linear coefficient of roughly a few ps/m and a Néel temperature slightly above room temperature. The coefficient and ordering temperature of the model are therefore of a realistic size, while its barrier, breakdown field and quartic scale are order-of-magnitude inputs. Among the neglected effects estimated for the mean signal, temperature is the largest: a 10 K rise lowers the assumed response by about 29% in mean field, if the other factors in $\alpha$ stay fixed. A device that stores information by switching antiferromagnetic domains, or by acting on an adjacent ferromagnet, also leaves the reversible regime. A spontaneous magnetization switched in this way, at the surface or in the ferromagnet, is not limited by $\alpha_{\max}E$. The bound still applies to the small reversible response about each stable state, provided that all coefficients are taken in that state and under the same conditions. The program and its output list the inputs and main results of the models used here.

## Table of computed values

```
QUANTUM CELL (scaled units, eps0 = mu0 = 1)
splitting, coupling, kT: 1.0, 0.5, 1.0
dipole, moment, diamagnetic d: 0.8, 0.5, 0.35
eps, mu with d: 1.49751, 0.90000
alpha from D(H), from B(E): 0.14434, 0.14434
alpha^2, eps*mu: 0.02083, 1.34776
chi_e*chi_m without d: 0.12438
chi_m, chi_e*chi_m with d: -0.10000, -0.04975
final E = H in work test: 0.05
work, E first / H first: 0.00335647 / 0.00335647
work, quadratic form: 0.00335774
RANDOM TENSORS
samples, stable: 4000, 1083
largest alpha^2/(eps mu) among stable: 0.8795
unstable, some pair bound broken: 1154
unstable, all nine bounds hold: 1763
all alpha=0.5: energy, singular value: -1.500, 1.500
LEAST STORED ENERGY at scaled E = 1, film eps_r and mu_r
alpha/limit = 0.5: 4.50000
alpha/limit = 0.99: 0.11940
alpha/limit = 1.01: -0.12060
FILM
eps_r, mu_r: 12.0, 1.001
alpha: 4.00 ps/m
thickness, bias: 200 nm, 2.0 V
electric field: 0.100 MV/cm
limit on alpha: 11561 ps/m
c*alpha, c*limit: 1.199e-03, 3.4658
alpha/limit: 3.460e-04
limit if matter response positive: 349.8 ps/m
induced B at H=0: 40.00 uT
ceiling on induced B: 115.6 mT
M at H=0, at B=0: 31.831, 31.799 A/m
relative drop of eps at B=0: 1.197e-07
NEGLECTED EFFECTS
rough breakdown field: 1.0 MV/cm
field/breakdown: 0.10
barrier, tunnel length: 1.0 eV, 100 nm
tunnelling exponent: 683
polarization, quartic scale: 0.0974, 30 uC/cm2
relative loss of polarization: 1.05e-05
rough Neel temperature: 310 K
order at 290 K, 300 K: 0.389, 0.278
relative loss of order over 10 K: 0.285
cell side: 100 nm
rms thermal M in cell: 39.9 A/m
side for noise = 10% of signal: 1254 nm
```
